# Remote scattering in a Fang–Howard subband: the form factor: verification in Python

```python
"""Remote scattering of electrons in a Fang-Howard subband.

Result under test: a potential exp(-q z), averaged over the density
rho(z) = (b^3/2) z^2 exp(-b z), z > 0, gives F(q) = (b/(b+q))^3.
The matrix element of any source in z <= 0 therefore carries F, its rate F^2.
q: lateral wavevector transfer (1/nm); b: Fang-Howard parameter (1/nm);
d: depth of a fixed charge in the oxide (nm). Energies in eV, lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import j0, ai_zeros

# Rough typical parameters of a (100) silicon inversion layer
b, q0, d = 1.8, 0.5, 1.0
eps_si, eps_ox, eps_hk, t_hk = 11.7, 3.9, 20.0, 2.0
m_long, m_trans, m_ox, barrier = 0.916, 0.19, 0.5, 3.1
n_s, n_dep = 0.05, 0.01                 # per nm^2
temperature, phonon = 300.0, 0.020
kT = const.k * temperature / const.e
e_over_eps0 = const.e / const.epsilon_0 * 1e9              # V nm
kin = const.hbar**2 / (2 * const.m_e) / const.e * 1e18     # eV nm^2
h = 0.02                               # grid spacing, nm


def density(z, bb=b):
    return 0.5 * bb**3 * z**2 * np.exp(-bb * z)


def form(q, bb=b):
    return (bb / (bb + q))**3


# Average from its definition, by quadrature
for bb in (0.7, 1.8, 4.0):
    norm = quad(lambda z: density(z, bb), 0, np.inf)[0]
    mean = quad(lambda z: z * density(z, bb), 0, np.inf)[0]
    assert abs(norm - 1) < 1e-8 and abs(mean - 3 / bb) < 1e-7
    for q in (0.05, 0.5, 2.0):
        avg = quad(lambda z: density(z, bb) * np.exp(-q * z), 0, np.inf)[0]
        assert abs(avg - form(q, bb)) < 1e-8
        assert avg > np.exp(-q * mean)
small_q = 1e-3
avg_small = quad(lambda z: density(z) * np.exp(-small_q * z), 0, np.inf)[0]
assert abs(avg_small - (1 - 3 * small_q / b)) < 1e-5
avg_square = quad(lambda z: density(z) * np.exp(-2 * q0 * z), 0, np.inf)[0]
assert abs(avg_square - (b / (b + 2 * q0))**3) < 1e-8

# The lateral spectrum exp(-q s)/q rebuilds the Coulomb potential 1/R
coulomb = quad(lambda q: np.exp(-1.5 * q) * j0(2.0 * q), 0, 40, limit=200)[0]
assert abs(coulomb - 1 / np.hypot(1.5, 2.0)) < 1e-7


def poisson_grid(left, right=60.0):
    n = int(round((right - left) / h)) - 1
    return left + h * np.arange(1, n + 1), left + h * (np.arange(n + 1) + 0.5)


def poisson(q, eps_mid, charge):
    """Potential (V nm^2) of charge weights in units of e; zero at both ends."""
    low, high = eps_mid[:-1], eps_mid[1:]
    bands = np.zeros((3, len(charge)))
    bands[0, 1:] = -high[:-1] / h
    bands[1] = (low + high) * (1 / h + q**2 * h / 2)
    bands[2, :-1] = -low[1:] / h
    return solve_banded((1, 1), bands, e_over_eps0 * charge)


def sheet(z, position):
    charge = np.zeros_like(z)
    charge[np.argmin(abs(z - position))] = 1.0
    return charge


def bare_element(q):
    """Area times matrix element for one charge in thick oxide, eV nm^2."""
    return e_over_eps0 * np.exp(-q * d) * form(q) / ((eps_ox + eps_si) * q)


def electron_interaction(q):
    x, r = q / b, (eps_si - eps_ox) / (eps_si + eps_ox)
    shape = form(q) * (8 + 9 * x + 3 * x**2) / 8 + r * form(q)**2
    return e_over_eps0 * shape / (2 * eps_si * q)


z_half, mid_half = poisson_grid(-60.0)
eps_half = np.where(mid_half < 0, eps_ox, eps_si)
z_stack, mid_stack = poisson_grid(-d - t_hk)
eps_stack = np.where(mid_stack < -d, eps_hk,
                     np.where(mid_stack < 0, eps_ox, eps_si))
w_half = np.where(z_half > 0, density(np.maximum(z_half, 0)), 0) * h
w_stack = np.where(z_stack > 0, density(np.maximum(z_stack, 0)), 0) * h
i_half, i_stack = np.argmin(abs(z_half)), np.argmin(abs(z_stack))
for q in (0.2, 0.5, 1.0):
    phi = poisson(q, eps_half, sheet(z_half, -d))
    assert abs(w_half @ phi / bare_element(q) - 1) < 1e-3
    for position in (0.0, -d):
        phi = poisson(q, eps_stack, sheet(z_stack, position))
        assert abs(w_stack @ phi / phi[i_stack] / form(q) - 1) < 1e-3
    phi = poisson(q, eps_half, w_half)
    assert abs(w_half @ phi / electron_interaction(q) - 1) < 1e-3
phi_inside = poisson(q0, eps_half, sheet(z_half, 1.0))
inside_ratio = w_half @ phi_inside / phi_inside[i_half]
assert abs(inside_ratio / form(q0) - 1) > 0.1   # source inside the channel
phi_half = poisson(q0, eps_half, sheet(z_half, -d))
phi_stack = poisson(q0, eps_stack, sheet(z_stack, -d))
stack_change = phi_stack[i_stack] / phi_half[i_half]

# Screening by one subband: two spins and two valleys
dos = 4 * m_trans / (4 * np.pi * kin)
polar = dos * (1 - np.exp(-n_s / (dos * kT)))
mu_one = kT * np.log(np.expm1(n_s / (dos * kT)))
step = 1e-5
filled = [dos * kT * np.log1p(np.exp((mu_one + s) / kT)) for s in (-step, step)]
assert abs((filled[1] - filled[0]) / (2 * step) / polar - 1) < 1e-5


def dielectric(q):
    return 1 + polar * electron_interaction(q)


# Elastic momentum relaxation at kinetic energy kT
k_th = np.sqrt(m_trans * kT / kin)


def relaxation(with_form, screened):
    def integrand(theta):
        q = 2 * k_th * np.sin(theta / 2)
        element = bare_element(q)
        if not with_form:
            element /= form(q)
        if screened:
            element /= dielectric(q)
        return (1 - np.cos(theta)) * element**2
    return quad(integrand, 0, np.pi)[0]


ratio_bare = relaxation(True, False) / relaxation(False, False)
ratio_screened = relaxation(True, True) / relaxation(False, True)
angles = (np.arange(4000) + 0.5) * np.pi / 4000
q_ang = 2 * k_th * np.sin(angles / 2)
weight = np.exp(-2 * q_ang * d)
assert abs(ratio_bare - weight @ form(q_ang)**2 / weight.sum()) < 1e-5

# Phonon absorption from the same initial state
k_after = np.sqrt(m_trans * (kT + phonon) / kin)
q_min, q_max = k_after - k_th, k_after + k_th


def levels(potential, mass_mid, count=3):
    inverse = 1 / mass_mid
    diagonal = kin / h**2 * (inverse[:-1] + inverse[1:]) + potential
    energy, psi = eigh_tridiagonal(diagonal, -kin / h**2 * inverse[1:-1],
                                   select='i', select_range=(0, count - 1))
    return energy, psi[:, 0]**2 / np.sum(psi[:, 0]**2)


z = h * np.arange(1, 1001)
mass = np.full(len(z) + 1, m_long)
slope = 0.05
airy = -ai_zeros(1)[0][0] * (kin / m_long * slope**2)**(1 / 3)
assert abs(levels(slope * z, mass)[0][0] / airy - 1) < 1e-3

# One-subband self-consistent Hartree potential
prob = density(z) * h
prob /= prob.sum()
for _ in range(150):
    tail = 1 - np.cumsum(prob) + prob / 2
    hartree = cumulative_trapezoid(np.r_[1.0, tail], dx=h)
    potential = e_over_eps0 / eps_si * (n_dep * z + n_s * hartree)
    energy, new_prob = levels(potential, mass)
    change = np.max(abs(new_prob - prob))
    prob = 0.5 * prob + 0.5 * new_prob
assert change < 1e-9
mean_sc = prob @ z
form_sc = prob @ np.exp(-q0 * z)
assert abs(form_sc / form(q0) - 1) < 0.15

# Finite oxide barrier in the same channel potential
n_pen = int(round((20.0 + d) / h)) - 1
z_pen = -d + h * np.arange(1, n_pen + 1)
mid_pen = -d + h * (np.arange(n_pen + 1) + 0.5)
channel = np.interp(z_pen, np.r_[0, z], np.r_[0, potential])
v_pen = np.where(z_pen < -h / 2, barrier,
                 np.where(z_pen < h / 2, barrier / 2, channel))
prob_pen = levels(v_pen, np.where(mid_pen < 0, m_ox, m_long))[1]
form_pen = prob_pen @ np.interp(z_pen, z_half, phi_half) / phi_half[i_half]
oxide_part = prob_pen[z_pen < -h / 2].sum()

# Occupation of subbands in both valley sets
energy_side = levels(potential, np.full(len(z) + 1, m_trans))[0]
dos_side = 8 * np.sqrt(m_trans * m_long) / (4 * np.pi * kin)
all_e = np.r_[energy, energy_side]
all_d = np.r_[np.full(3, dos), np.full(3, dos_side)]


def occupation(mu):
    return all_d * kT * np.logaddexp(0, (mu - all_e) / kT)


mu_all = brentq(lambda mu: occupation(mu).sum() - n_s, -1, 2)
share = occupation(mu_all)[0] / n_s
field_si = e_over_eps0 * (n_s + n_dep) / eps_si * 10    # MV/cm
field_ox = field_si * eps_si / eps_ox

print(f"Fang-Howard b = {b:.2f} 1/nm; mean distance 3/b = {3/b:.3f} nm")
print(f"wavevector transfer q = {q0:.2f} 1/nm; charge depth d = {d:.1f} nm")
print(f"relative permittivity: Si {eps_si}, SiO2 {eps_ox}, HfO2 {eps_hk}")
print(f"temperature = {temperature:.0f} K; kT = {kT*1e3:.2f} meV")
print(f"masses / m_e: long {m_long}, transverse {m_trans}, oxide {m_ox}")
print(f"N_s = {n_s*1e14:.1e} 1/cm2; N_depletion = {n_dep*1e14:.1e} 1/cm2")
print(f"b/(b+q) = {b/(b+q0):.4f}")
print(f"form factor F = {form(q0):.4f}")
print(f"rate factor F^2 = {form(q0)**2:.4f}; 1/F^2 = {form(q0)**-2:.2f}")
print(f"wrong: exp(-3q/b) = {np.exp(-3*q0/b):.4f} in place of F")
print(f"wrong: average of exp(-2qz) = {avg_square:.4f} in place of F^2")
print(f"oxide decay exp(-qd) = {np.exp(-q0*d):.4f}")
print(f"A|M| for electron sheet at z=0 = {bare_element(q0)/form(q0):.4f} eV nm2")
print(f"A|M| with F, unscreened = {bare_element(q0):.4f} eV nm2")
print(f"source at z=+1 nm: average/interface potential = {inside_ratio:.3f}")
print(f"k at energy kT = {k_th:.4f} 1/nm; largest elastic q = {2*k_th:.4f} 1/nm")
print(f"q for right-angle scattering = {np.sqrt(2)*k_th:.4f} 1/nm")
print(f"relaxation rate with F / without F, unscreened = {ratio_bare:.4f}")
print(f"relaxation rate with F / without F, screened = {ratio_screened:.4f}")
print(f"phonon energy = {phonon*1e3:.0f} meV; k after = {k_after:.4f} 1/nm")
print(f"phonon absorption: q from {q_min:.4f} to {q_max:.4f} 1/nm")
print(f"F at these ends = {form(q_min):.4f} and {form(q_max):.4f}")
print(f"density of states D = {dos:.4f} 1/(eV nm2)")
print(f"polarizability Pi = {polar:.4f} 1/(eV nm2)")
print(f"electron interaction v(q) = {electron_interaction(q0):.4f} eV nm2")
print(f"dielectric function at q = {dielectric(q0):.3f}")
print(f"A|M| with F, screened = {bare_element(q0)/dielectric(q0):.4f} eV nm2")
print(f"HfO2 thickness = {t_hk:.1f} nm, then metal gate")
print(f"stack / thick-oxide interface potential = {stack_change:.4f}")
print(f"self-consistent mean distance = {mean_sc:.3f} nm")
print(f"self-consistent F = {form_sc:.4f}; change {100*(form_sc/form(q0)-1):+.1f} %")
print(f"F from b matched to that mean distance = {form(q0, 3/mean_sc):.4f}")
print(f"oxide barrier = {barrier:.1f} eV; probability in oxide = {oxide_part:.2e}")
print(f"F with penetration = {form_pen:.4f}; change {100*(form_pen/form_sc-1):+.1f} %")
print(f"second subband above first = {(energy[1]-energy[0])*1e3:.1f} meV")
print(f"other valleys above first = {(energy_side[0]-energy[0])*1e3:.1f} meV")
print(f"share of electrons in lowest subband = {100*share:.1f} %")
print(f"chemical potential above first, one subband = {mu_one*1e3:.1f} meV")
print(f"chemical potential above first, all = {(mu_all-energy[0])*1e3:.1f} meV")
print(f"interface field: Si {field_si:.2f} MV/cm, SiO2 {field_ox:.2f} MV/cm")
print("all tests passed")
```

Output:

```
Fang-Howard b = 1.80 1/nm; mean distance 3/b = 1.667 nm
wavevector transfer q = 0.50 1/nm; charge depth d = 1.0 nm
relative permittivity: Si 11.7, SiO2 3.9, HfO2 20.0
temperature = 300 K; kT = 25.85 meV
masses / m_e: long 0.916, transverse 0.19, oxide 0.5
N_s = 5.0e+12 1/cm2; N_depletion = 1.0e+12 1/cm2
b/(b+q) = 0.7826
form factor F = 0.4793
rate factor F^2 = 0.2298; 1/F^2 = 4.35
wrong: exp(-3q/b) = 0.4346 in place of F
wrong: average of exp(-2qz) = 0.2657 in place of F^2
oxide decay exp(-qd) = 0.6065
A|M| for electron sheet at z=0 = 1.4071 eV nm2
A|M| with F, unscreened = 0.6745 eV nm2
source at z=+1 nm: average/interface potential = 0.930
k at energy kT = 0.3591 1/nm; largest elastic q = 0.7181 1/nm
q for right-angle scattering = 0.5078 1/nm
relaxation rate with F / without F, unscreened = 0.4298
relaxation rate with F / without F, screened = 0.2163
phonon energy = 20 meV; k after = 0.4782 1/nm
phonon absorption: q from 0.1191 to 0.8372 1/nm
F at these ends = 0.8251 and 0.3180
density of states D = 1.5874 1/(eV nm2)
polarizability Pi = 1.1180 1/(eV nm2)
electron interaction v(q) = 1.1721 eV nm2
dielectric function at q = 2.310
A|M| with F, screened = 0.2919 eV nm2
HfO2 thickness = 2.0 nm, then metal gate
stack / thick-oxide interface potential = 0.2995
self-consistent mean distance = 1.544 nm
self-consistent F = 0.4931; change +2.9 %
F from b matched to that mean distance = 0.5030
oxide barrier = 3.1 eV; probability in oxide = 7.33e-04
F with penetration = 0.5243; change +6.3 %
second subband above first = 52.9 meV
other valleys above first = 52.8 meV
share of electrons in lowest subband = 49.3 %
chemical potential above first, one subband = 22.4 meV
chemical potential above first, all = -5.0 meV
interface field: Si 0.93 MV/cm, SiO2 2.78 MV/cm
all tests passed
```
